\section{What dimensions and counting fix}

Consider $N$ electrons in a periodic cube of side $L$ and volume $\Omega=L^3$. With kinetic orbital energies, each term of the second-order energy contains two Coulomb elements, each proportional to $e^2/L$, divided by an energy proportional to $\hbar^2/(mL^2)$. The lengths cancel, so
\begin{equation}
E_2=\frac{me^4}{\hbar^2}\,f(N,M),
\end{equation}
where $M$ is the number of plane waves. At fixed $N$ and $M$ the density drops out.

The dependence on $M$ follows from the excitations removed by a large cutoff $k_c$. For one pair of electrons, two Coulomb elements give $\Omega^{-2}$ and one sum over momentum transfer gives $\Omega$. If $k_c$ is the only wave number that matters in this tail, the missing energy per pair must be a number times $(me^4/\hbar^2)/(\Omega k_c^3)$. There are of order $N^2$ pairs, and $M\propto\Omega k_c^3$, so the error has the form $C(me^4/\hbar^2)N^2/M$. It remains to show that the tail has this property, and to find $C$ and the cases in which it vanishes.

\section{Assumptions and theorem}

The gas is unpolarized, with $N/2$ doubly occupied plane waves forming closed shells. A uniform background removes the $q=0$ Coulomb component. The basis contains all plane waves with $|\mathbf k|\le k_c$; $M$ counts these spatial orbitals, occupied ones included. Both virtual orbitals of a double excitation obey the same cutoff. Let $\kappa$ be the largest occupied $|\mathbf k|$, and take $k_c>3\kappa$. Orbital energies are kinetic or Hartree--Fock, and all excitation energies are assumed positive. We use Gaussian units.

\textbf{Theorem.} At fixed $N$ and $\Omega$, as $k_c\to\infty$,
\begin{equation}
\Delta E\equiv E_2(M)-E_2(\infty)
=\frac{me^4}{\hbar^2}\frac{N^2}{9\pi^2M}\left[1+O(M^{-1/3})\right].
\label{main}
\end{equation}
Equivalently, with $n=N/\Omega$ and $E_{\rm cut}=\hbar^2k_c^2/2m$, the leading term is
\begin{equation}
\frac{\Delta E}{N}\simeq\frac{2n}{3}\frac{me^4}{\hbar^2}
\left(\frac{\hbar^2}{2mE_{\rm cut}}\right)^{3/2}.
\label{cut}
\end{equation}

The error is positive: truncation leaves out negative correlation energy. The occupied plane waves are fixed by translation symmetry and all lie in the basis, so the mean-field energy has no basis-set error here.

\section{The pair formula}

Second-order perturbation theory sums $-|\langle\Phi|V|\Phi'\rangle|^2/D$ over excited determinants $\Phi'$, where $D>0$ is the excitation energy. Single excitations would change the total momentum and therefore do not contribute. For doubles, unrestricted sums over spin orbitals count each determinant four times, so
\begin{equation}
E_2=-\frac14\sum_{ijab}\frac{|\langle ij|ab\rangle-\langle ij|ba\rangle|^2}{D}.
\end{equation}
Momentum conservation gives $\mathbf k_a=\mathbf k_i+\mathbf q$ and $\mathbf k_b=\mathbf k_j-\mathbf q$. Define $\mathbf p=\mathbf k_i-\mathbf k_j$. Since $\mathbf k_b-\mathbf k_i=-(\mathbf q+\mathbf p)$, the direct and exchange elements are
\begin{equation}
v=\frac{4\pi e^2}{\Omega q^2},\qquad
v'=\frac{4\pi e^2}{\Omega|\mathbf q+\mathbf p|^2}.
\end{equation}

Now let $i,j$ label spatial orbitals. Two equal-spin channels give $\frac12\sum(v-v')^2/D$. For opposite spins there are two assignments for $(i,j)$, each with two for $(a,b)$, giving $\frac14\sum(2v^2+2v'^2)/D$. Exchanging the labels $a,b$ turns the $v'^2$ sum into the $v^2$ sum, so this part is $\sum v^2/D$. The same relabelling gives $\frac12\sum(v-v')^2/D=\sum(v^2-vv')/D$. Hence
\begin{equation}
E_2=-\sum_{ij}\sum_{\mathbf q}F_{ij}(\mathbf q),\qquad
F_{ij}=\frac{v(2v-v')}{D}.
\label{pair}
\end{equation}
For kinetic energies,
\begin{align}
D&=\frac{\hbar^2}{2m}\left(|\mathbf k_i+\mathbf q|^2+|\mathbf k_j-\mathbf q|^2-k_i^2-k_j^2\right)\nonumber\\
&=\frac{\hbar^2}{m}(q^2+\mathbf q\cdot\mathbf p).
\end{align}

\section{Three lemmas and the proof}

\textbf{Lemma 1 (summand).} For large $q$ in a fixed box,
\begin{equation}
F_{ij}(\mathbf q)=\left(\frac{4\pi e^2}{\Omega}\right)^2\frac{m}{\hbar^2q^6}
\left[1+\frac{\mathbf q\cdot\mathbf p}{q^2}+O(q^{-2})\right].
\label{tail}
\end{equation}

\emph{Proof.} Expansion of the exchange element gives
\begin{equation}
\frac1{|\mathbf q+\mathbf p|^2}=\frac1{q^2}
\left[1-\frac{2\mathbf q\cdot\mathbf p}{q^2}+O(q^{-2})\right].
\end{equation}
Thus $2v-v'=v[1+2\mathbf q\cdot\mathbf p/q^2+O(q^{-2})]$. For kinetic energies, $1/D=(m/\hbar^2q^2)[1-\mathbf q\cdot\mathbf p/q^2+O(q^{-2})]$. Multiplication gives \eqref{tail}.

Hartree--Fock theory adds to level $\mathbf k$ the exchange energy $-\sum_{j}4\pi e^2/(\Omega|\mathbf k-\mathbf k_j|^2)$, summed over occupied $\mathbf k_j\ne\mathbf k$. Distinct wave vectors are at least $2\pi/L$ apart, so its magnitude is at most $(N/2)(4\pi e^2/\Omega)(L/2\pi)^2$. A bounded shift of $D\sim\hbar^2q^2/m$ is a relative change $O(q^{-2})$. $\square$

\textbf{Lemma 2 (excluded region).} The excitations missing from the basis include all $|\mathbf q|>k_c+\kappa$, and all of them have $|\mathbf q|>k_c-\kappa$.

\emph{Proof.} An excitation is missing when $|\mathbf k_i+\mathbf q|>k_c$ or $|\mathbf k_j-\mathbf q|>k_c$. Since $k_i,k_j\le\kappa$, the triangle inequality gives both statements. If one final orbital lies beyond $k_c$, the other has wave number greater than $k_c-2\kappa>\kappa$, because the two final momenta sum to $\mathbf k_i+\mathbf k_j$. It is therefore unoccupied, and the Pauli principle removes nothing from this region. $\square$

\textbf{Lemma 3 (lattice sum).} For allowed $\mathbf q=2\pi\mathbf n/L$, with $\mathbf n$ an integer vector,
\begin{equation}
\sum_{|\mathbf q|>R}\frac1{q^6}
=\frac{\Omega}{(2\pi)^3}\frac{4\pi}{3R^3}
\left[1+O\!\left(\frac1{LR}\right)\right].
\end{equation}

\emph{Proof.} Surround each lattice point by a cube of side $2\pi/L$. Within it, $|\mathbf q|$ changes by at most $\delta=\sqrt3\,\pi/L$. Replacing $q^{-6}$ by its cube average makes a relative error $O(\delta/R)$. The union of cubes differs from the region $|\mathbf q|>R$ only within a shell of half-width $\delta$, which also contributes a relative error $O(\delta/R)$. The integral is $\int_R^\infty4\pi q^2q^{-6}dq=4\pi/(3R^3)$. $\square$

\emph{Proof of the theorem.} The removed terms enter $\Delta E$ with a positive sign. For large $q$ they are positive, so Lemma 2 bounds their sum between the tails beginning at $k_c+\kappa$ and $k_c-\kappa$. Both tails have the same leading term. For each ordered pair $(i,j)$ it is
\begin{align}
\left(\frac{4\pi e^2}{\Omega}\right)^2\frac m{\hbar^2}
\frac{\Omega}{8\pi^3}\frac{4\pi}{3k_c^3}
&=\frac{16\pi^2e^4m}{\hbar^2\Omega^2}\frac{\Omega}{6\pi^2k_c^3}\nonumber\\
&=\frac{8me^4}{3\hbar^2\Omega k_c^3}.
\label{onepair}
\end{align}
There are $(N/2)^2$ such pairs, hence
\begin{equation}
\Delta E\simeq\frac{2N^2me^4}{3\hbar^2\Omega k_c^3}.
\label{kc}
\end{equation}
The same cube argument counts the basis functions:
\begin{equation}
M=\frac{\Omega}{8\pi^3}\frac{4\pi k_c^3}{3}\left[1+O\!\left(\frac1{Lk_c}\right)\right]
\simeq\frac{\Omega k_c^3}{6\pi^2}.
\end{equation}
Substituting $\Omega k_c^3\simeq6\pi^2M$ in \eqref{kc} gives $2/(3\cdot6\pi^2)=1/(9\pi^2)$, which is \eqref{main}. The relative corrections are of order $\kappa/k_c$ and $1/(Lk_c)$, both $O(M^{-1/3})$ in a fixed box. Dividing \eqref{kc} by $N$ and using $k_c=(2mE_{\rm cut}/\hbar^2)^{1/2}$ gives \eqref{cut}. $\square$

\section{The first correction in the infinite gas}

Let $L\to\infty$ at fixed density, with Fermi wave number $k_F$. With kinetic energies the total $E_2/N$ then diverges at small $q$. The Pauli principle leaves a fraction of order $q$ of the states available for each of $i$ and $j$; with $v^2\propto q^{-4}$, $D\propto q$ and volume element $q^2dq$, the direct term behaves as $\int dq/q$. The missing large-$q$ energy per electron remains finite, and $\Delta E/N$ here denotes that quantity.

\textbf{Proposition.} In this limit,
\begin{equation}
\frac{\Delta E}{N}=\frac{me^4}{\hbar^2}\frac{N}{9\pi^2M}
\left[1+\frac{27}{35}\frac{k_F}{k_c}+O(k_c^{-2})\right].
\label{next}
\end{equation}

\emph{Proof.} Along a unit vector $\mathbf u$, the first final orbital leaves the basis at
\begin{equation}
q=-\mathbf k_i\cdot\mathbf u+\sqrt{k_c^2-k_i^2+(\mathbf k_i\cdot\mathbf u)^2}
=k_c-\mathbf k_i\cdot\mathbf u+O(k_F^2/k_c).
\end{equation}
The second leaves at $k_c+\mathbf k_j\cdot\mathbf u+O(k_F^2/k_c)$. The smaller value is the boundary $q_b=k_c-g+O(k_F^2/k_c)$, where
\begin{align}
g&=\max(\mathbf k_i\cdot\mathbf u,-\mathbf k_j\cdot\mathbf u)\nonumber\\
&=\tfrac12\mathbf p\cdot\mathbf u+\tfrac12|(\mathbf k_i+\mathbf k_j)\cdot\mathbf u|.
\end{align}
By \eqref{tail}, the radial integral is proportional to
\begin{equation}
\int_{q_b}^{\infty}\frac{dq}{q^4}\left(1+\frac{\mathbf p\cdot\mathbf u}{q}\right)
=\frac1{3k_c^3}\left[1+\frac{3g}{k_c}+\frac{3\mathbf p\cdot\mathbf u}{4k_c}+O(k_c^{-2})\right].
\end{equation}
Terms linear in $\mathbf u$ average to zero. The average of $|\mathbf K\cdot\mathbf u|$ over directions is $K/2$, so $g$ averages to $|\mathbf k_i+\mathbf k_j|/4$. The relative correction for a pair is therefore $3|\mathbf k_i+\mathbf k_j|/(4k_c)$.

Inversion symmetry makes the mean of $|\mathbf k_i+\mathbf k_j|$ equal to the mean distance between two points in the Fermi sphere. In units of $k_F$, for radii $r>s$, the mean distance over angles is
\begin{equation}
\frac12\int_{-1}^1\!\sqrt{r^2+s^2-2rs\mu}\,d\mu
=\frac{(r+s)^3-(r-s)^3}{6rs}=r+\frac{s^2}{3r}.
\end{equation}
The radial densities are $3r^2$ and $3s^2$. Doubling the part with $r>s$ gives
\begin{align}
&2\int_0^1 3r^2dr\int_0^r3s^2\left(r+\frac{s^2}{3r}\right)ds\nonumber\\
&\quad=18\int_0^1r^6\left(\frac13+\frac1{15}\right)dr=\frac{36}{35}.
\end{align}
Thus the coefficient is $\frac34\cdot\frac{36}{35}=\frac{27}{35}$. Hartree--Fock exchange does not alter it: a level shift is at most $(e^2/2\pi^2)\int_{k'<k_F}d^3k'/k'^2=2e^2k_F/\pi$ in magnitude, since the integral of an inverse square over a ball is largest from its centre. Its relative effect on $D$ is $O(k_c^{-2})$. $\square$

\section{Spin and the short-range cusp}

\textbf{Corollary.} In the infinite unpolarized gas, the same-spin part of the error, relative to the leading total error, is $(12/25)(k_F/k_c)^2$ at leading order.

\emph{Proof.} At large $q$ the two elements nearly cancel:
\begin{equation}
v-v'=\frac{4\pi e^2}{\Omega}\frac{2\mathbf q\cdot\mathbf p+p^2}{q^2|\mathbf q+\mathbf p|^2}
\simeq\frac{4\pi e^2}{\Omega}\frac{2\mathbf q\cdot\mathbf p}{q^4}.
\end{equation}
The angular average of $(2\mathbf q\cdot\mathbf p)^2/q^8$ is $4p^2/(3q^6)$. From $\frac12(v-v')^2/D$, each pair contributes
\begin{equation}
\frac12\,\frac{8me^4}{\hbar^2\Omega}\int_{k_c}^{\infty}\frac{4p^2}{3q^6}\,dq
=\frac{16me^4p^2}{15\hbar^2\Omega k_c^5}.
\end{equation}
The prefactor $8me^4/(\hbar^2\Omega)$ is the one in \eqref{onepair}, before the radial integral. In a uniform Fermi sphere $\langle k^2\rangle=3k_F^2/5$ and $\langle\mathbf k_i\cdot\mathbf k_j\rangle=0$, so $\langle p^2\rangle=6k_F^2/5$. Multiplication by $N^2/4$ gives $8N^2me^4k_F^2/(25\hbar^2\Omega k_c^5)$. Division by \eqref{kc} gives $12k_F^2/(25k_c^2)$. $\square$

The inverse-$M$ law therefore comes from opposite spins. It fails for a fully polarized gas, where the same cancellation leaves an error proportional to $k_c^{-5}$, or $M^{-5/3}$.

In real space the slow tail is a cusp. With $a_0=\hbar^2/(me^2)$, the opposite-spin first-order amplitude is
\begin{equation}
-\frac vD\simeq-\frac{4\pi}{\Omega a_0q^4}.
\end{equation}
Because $\nabla^2r=2/r$ and the Fourier transform of $1/r$ is $4\pi/q^2$, the transform $\widetilde r$ obeys $-q^2\widetilde r=8\pi/q^2$. Hence $\widetilde r=-8\pi/q^4$ for $q\ne0$, and the amplitude is $1/\Omega$ times the transform of $r/(2a_0)$. Plane waves are smooth and reproduce this linear dependence on electron separation slowly. For equal spins, antisymmetry cancels the leading $q^{-4}$ amplitude.

\section{A finite box and a target accuracy}

Take $N=14$ and $r_s=5$ bohr, where $r_s$ is the radius of a sphere containing one electron on average. One hartree is $me^4/\hbar^2$, so the predicted coefficient of $1/M$ is $14^2/(9\pi^2)=2.207$ hartree. Explicit sums with kinetic energies give the following, with the cutoff radius in units of $2\pi/L$.

\begin{center}
\begin{tabular}{rrr}
radius & $M$ & $E_2$ (hartree)\\
10 & 4169 & $-0.684516$\\
20 & 33401 & $-0.685040$\\
40 & 267761 & $-0.685101$
\end{tabular}
\end{center}

The slope of $E_2$ against $1/M$ is 2.494 hartree between the first two rows and 2.329 between the last two, respectively 13\% and 5.5\% above the limiting value. Adding the boundary correction $3\langle|\mathbf k_i+\mathbf k_j|\rangle/(4k_c)$, averaged over the actual occupied pairs and with $k_c=(6\pi^2M/\Omega)^{1/3}$, reduces the discrepancies in the energy differences to 3.2\% and 0.75\% of the corrected law. This correction was derived for a continuum of $\mathbf q$, and Lemma 3 bounds the lattice error only at the same order, $1/(Lk_c)$; its use in the box rests on these numbers, not on the proof. With Hartree--Fock orbital energies, $E_2$ at radius 40 becomes $-0.691191$ hartree, a change of 0.9\%, while the last slope changes by 0.2\%, to 2.324 hartree. These comparisons use differences between cutoffs and need no assumed infinite-basis energy.

The law also permits extrapolation. Eliminating its coefficient between two basis sets gives
\begin{equation}
E_2(\infty)\simeq E_2(M_2)+\frac{M_1}{M_2-M_1}\left[E_2(M_2)-E_2(M_1)\right].
\end{equation}
The first two rows give $-0.685040-(4169/29232)(0.000524)=-0.685115$ hartree. The estimate from radius 40 with the boundary correction is $-0.685109$ hartree.

For the infinite gas, suppose the desired error is 1 meV per electron. The leading law requires
\begin{equation}
\frac MN=\frac{27.211\ {\rm eV}}{9\pi^2(0.001\ {\rm eV})}=306.
\end{equation}
Since $N=\Omega k_F^3/(3\pi^2)$, we have $M/N=(k_c/k_F)^3/2$, and thus $k_c/k_F=(2\times306.3)^{1/3}=8.49$. At $r_s=5$ bohr, $k_F=0.3838$ bohr$^{-1}$, so $E_{\rm cut}=\frac12(8.493\times0.3838)^2=5.31$ hartree, or 145 eV. Quadrature over the excluded region gives an error of 1.12 meV at this cutoff. The first correction accounts for a factor $1+0.771/8.49=1.09$; higher orders supply the rest.

The fitted power of $E_{\rm cut}$ is $-1.63$ between $k_c/k_F=4$ and 8, and $-1.502$ between 128 and 256. A power fitted at small cutoff is thus steeper than the asymptotic $-3/2$, in the direction required by the positive correction in \eqref{next}. The accompanying numerical check tests the limiting power, the coefficient $27/35$ and the same-spin tail.

\section*{What the check program prints}
The listing of the program is left out; the values it computed are these.
\begin{verbatim}
Box: N = 14 electrons, r_s = 5.0 bohr, L = 19.4256 bohr
Predicted coefficient N^2/(9 pi^2) = 2.2066 hartree
Mean |n_i+n_j| over occupied pairs = 1.1825 (2 pi/L)
Spin-orbital sum, |n|^2<=2: -0.36740239 hartree
Pair formula,     |n|^2<=2: -0.36740239 hartree
Estimated complete-basis E2 = -0.685109 hartree
Radius, M, E2, error, leading law, two-term law (hartree):
    5     515 -0.679431 5.678e-03 4.285e-03 5.049e-03
   10    4169 -0.684516 5.931e-04 5.293e-04 5.763e-04
   20   33401 -0.685040 6.945e-05 6.606e-05 6.899e-05
   40  267761 -0.685101 8.424e-06 8.241e-06 8.424e-06
Slope of E2 against 1/M (hartree):
 radius 10 to 20: 2.4943
 radius 20 to 40: 2.3289
 radius 20 to 40, HF energies: 2.3244
E2 at radius 40, HF energies: -0.691191 hartree
Deviation of differences from two-term law (percent):
 10 to 20: 3.22;  20 to 40: 0.75;  20 to 40 HF: 0.56
Infinite gas: kc/kF, M/N, error, leading, two-term (meV/electron):
    4       32 12.95463 9.57323 11.41949
    8      256 1.35280 1.19665 1.31205
   16     2048 0.15798 0.14958 0.15679
   32    16384 0.01918 0.01870 0.01915
Mean |k_i+k_j|/kF: 1.02857; 36/35 = 1.02857
First correction coefficient: 0.7714; 27/35 = 0.7714
Same-spin coefficient: 0.4800; 12/25 = 0.4800
Power of E_cut, kc/kF 4 to 8: -1.6297
Power of E_cut, kc/kF 128 to 256: -1.5022
Same-spin power of M, kc/kF 128 to 256: -1.6685
Transform of r at q=1: -25.1177; -8 pi = -25.1327
Hartree energy = 27.21139 eV
Target 1.0 meV/electron: leading law M/N = 306.3
 kc/kF = 8.493, kF = 0.38383 1/bohr at r_s = 5.0
 E_cut = 5.3139 hartree = 144.60 eV
 error found there = 1.1208 meV/electron
success
\end{verbatim}
